# Magnetopolaron splitting at cyclotron–phonon resonance in two and three dimensions

## Result and assumptions

An electron of mass $m$ and charge $-e$ moves in a magnetic field $B$ along $z$. It is coupled by the Fröhlich interaction, with dimensionless constant $\alpha$, to longitudinal optical (LO) phonons of a single frequency $\omega$. The field is set so that the cyclotron frequency $eB/m$ equals $\omega$. The $n=1$ Landau level without a phonon then has the same energy as the $n=0$ level with one phonon, and the coupling splits them.

Energies are in units of $\hbar\omega$ and lengths in units of $r_p=\sqrt{\hbar/2m\omega}$, so that the kinetic energy along the field is $k_z^2$. The energy $z$ is measured from the threshold "lowest Landau level plus one phonon at rest along the field". The temperature is zero, and the total momentum along $B$ is zero.

The resonant model keeps the two degenerate sets of states just named. Remark 2 estimates what it leaves out.

**Theorem.** In the resonant model:

(a) If the electron is confined to a plane, the $n=1$ state is shared between two discrete levels, at $z=\pm(\sqrt\pi\,\alpha/4)^{1/2}$, while one-phonon combinations that do not couple to it stay at $z=0$. The splitting of the two levels is
$$\Delta_{2D}=2\left(\frac{\sqrt\pi\,\alpha}{4}\right)^{1/2}\propto\alpha^{1/2}.$$

(b) If the electron moves freely along the field, then as $\alpha\to0$ there is one discrete level at $z=-(\alpha/2)^{2/3}$, and above the threshold a continuum band that peaks at $z=5^{-1/3}(\alpha/2)^{2/3}$. The distance from level to peak is
$$\Delta_{3D}=\left(1+5^{-1/3}\right)\left(\frac{\alpha}{2}\right)^{2/3}\propto\alpha^{2/3}.$$

(c) If the three-dimensional coupling is kept but the kinetic energy along the field is removed, the result is that of (a). The change of exponent is therefore due to the free motion along the field.

In three dimensions the upper branch is not a sharp level: its width also scales as $\alpha^{2/3}$. "Splitting" there means the distance defined in (b).

## Lemma 1: the matrix element

Let $\mathbf q=(\mathbf p,q_z)$ be the phonon wave vector, with $p=|\mathbf p|$ its size across the field. The squared magnetic length is $\ell^2=\hbar/eB=\hbar/m\omega=2r_p^2$, that is, $\ell^2=2$.

Split the in-plane position into the guiding centre $\mathbf R$ and the cyclotron coordinate $\boldsymbol\xi$, which commute. The factor $e^{-i\mathbf p\cdot\mathbf R}$ is unitary and does not change the Landau index. The coordinate $\boldsymbol\xi$ is linear in the Landau ladder operators $a,a^\dagger$, so
$$e^{-i\mathbf p\cdot\boldsymbol\xi}=e^{\lambda a^\dagger-\lambda^*a}=e^{-|\lambda|^2/2}e^{\lambda a^\dagger}e^{-\lambda^*a}.$$
The size of $\lambda$ follows from the ground-state variance of $\mathbf p\cdot\boldsymbol\xi$, which is $p^2\ell^2/2$. Hence $|\lambda|^2=p^2\ell^2/2=p^2\equiv s$.

Acting on level 1, $e^{-\lambda^*a}|1\rangle=|1\rangle-\lambda^*|0\rangle$. Further,
$$\langle m|e^{\lambda a^\dagger}|0\rangle=\frac{\lambda^m}{\sqrt{m!}},\qquad \langle m|e^{\lambda a^\dagger}|1\rangle=\frac{m\lambda^{m-1}}{\sqrt{m!}}.$$
Combining them gives the probability factor
$$W_{1m}=\frac{s^{m-1}(m-s)^2e^{-s}}{m!},\qquad W_{10}=s\,e^{-s}=p^2e^{-p^2}. \tag{1}$$

## Lemma 2: one equation for both cases

Multiply the kinetic energy along the field by a factor $\kappa=m/m_z$, where $m_z$ is the mass for that motion. Free isotropic motion is $\kappa=1$; no kinetic energy along the field is $\kappa=0$. The coupling is held fixed.

After emission of a phonon, an electron of zero total momentum along $z$ has $k_z=-q_z$, so the one-phonon state lies at $\kappa q_z^2$ above the threshold. Write the state as
$$|\Psi\rangle=c\,|1;\text{no phonon}\rangle+\sum_{\mathbf q}d_{\mathbf q}\,|0;\mathbf q\rangle .$$
With $M_{\mathbf q}$ the coupling between the two kinds of state, the Schrödinger equation reads
$$zc=\sum_{\mathbf q}M_{\mathbf q}^*d_{\mathbf q},\qquad (z-\kappa q_z^2)\,d_{\mathbf q}=M_{\mathbf q}c .$$
Eliminating $d_{\mathbf q}$ gives
$$z=\Sigma(z),\qquad \Sigma(z)=\sum_{\mathbf q}\frac{|M_{\mathbf q}|^2}{z-\kappa q_z^2}. \tag{2}$$

In three dimensions and a volume $V$, the Fröhlich coupling and (1) give
$$|M_{\mathbf q}|^2=\frac{4\pi\alpha}{V(p^2+q_z^2)}\,p^2e^{-p^2}.$$
Put $z=-\varepsilon$ with $\varepsilon>0$, and replace the sum by $V\int d^2p\,dq_z/(2\pi)^3$. The prefactor is $4\pi\alpha\cdot2\pi/8\pi^3=\alpha/\pi$, so
$$\Sigma(-\varepsilon)=-\frac{\alpha}{\pi}\int_0^\infty dp\,p^3e^{-p^2}\int_{-\infty}^{\infty}\frac{dq_z}{(p^2+q_z^2)(\varepsilon+\kappa q_z^2)} .$$
For $\kappa>0$ set $b^2=\varepsilon/\kappa$. Partial fractions give
$$\int_{-\infty}^{\infty}\frac{dq_z}{(q_z^2+p^2)(q_z^2+b^2)}=\frac{\pi}{p^2-b^2}\left(\frac1b-\frac1p\right)=\frac{\pi}{pb(p+b)} .$$
Dividing by $\kappa$ and using $\kappa b(p+b)=\sqrt\varepsilon\,(\sqrt\varepsilon+\sqrt\kappa\,p)$,
$$\Sigma(-\varepsilon)=-\alpha K(\varepsilon),\qquad K(\varepsilon)=\frac1{\sqrt\varepsilon}\int_0^\infty\frac{p^2e^{-p^2}}{\sqrt\varepsilon+\sqrt\kappa\,p}\,dp . \tag{3}$$
At $\kappa=0$ the $q_z$ integral is $\pi/(p\varepsilon)$, which agrees with (3). The level condition $\varepsilon=\alpha K(\varepsilon)$ is thus
$$\boxed{\;\varepsilon^{3/2}=\alpha\int_0^\infty\frac{p^2e^{-p^2}}{\sqrt\varepsilon+\sqrt\kappa\,p}\,dp\;} \tag{4}$$
Since $K$ falls steadily from infinity to zero while $\varepsilon$ rises, there is one solution below the threshold.

## Proof of (a) and (c)

In a plane of area $A$ the squared coupling is $2\pi\alpha/(Ap)$. This is the three-dimensional coupling summed over the wave number along the field:
$$\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\,\frac{4\pi\alpha}{p^2+q_z^2}=\frac{2\pi\alpha}{p}.$$
The one-phonon states all lie at $z=0$. Equation (2) becomes
$$z=\frac1z\int_0^\infty\frac{2\pi p\,dp}{(2\pi)^2}\,\frac{2\pi\alpha}{p}\,p^2e^{-p^2}=\frac{\alpha}{z}\int_0^\infty p^2e^{-p^2}dp=\frac{\sqrt\pi\,\alpha}{4z},$$
so $z^2=\sqrt\pi\,\alpha/4$, which is (a).

For (c), put $\kappa=0$ in (4). The right side is $\sqrt\pi\,\alpha/(4\sqrt\varepsilon)$, so $\varepsilon^2=\sqrt\pi\,\alpha/4$. Because $\Sigma(z)=\sqrt\pi\,\alpha/(4z)$ for either sign of $z$, the upper level is the same too. $\square$

## Proof of (b): the discrete level

Set $\kappa=1$, $g=\alpha/2$ and $h=\sqrt\varepsilon$. Write
$$\frac{p^2}{p+h}=p-\frac{hp}{p+h}.$$
The first term integrates to $\int_0^\infty pe^{-p^2}dp=\tfrac12$. The second lies between $0$ and $h\int_0^\infty e^{-p^2}dp=h\sqrt\pi/2$. Hence (4) is
$$\varepsilon^{3/2}=g\,[1+O(\sqrt\varepsilon)],\qquad \varepsilon\to g^{2/3}=\left(\frac\alpha2\right)^{2/3}. \tag{5}$$

Within the resonant model, the next term shows how fast this limit is reached. To first order in $h$ the second term is $h\sqrt\pi/2$; the remainder is of order $h^2\ln(1/h)$. Then $\varepsilon^{3/2}\simeq g-\sqrt\pi\,g\sqrt\varepsilon$. Insert $\varepsilon=g^{2/3}(1+\eta)$ with small $\eta$: the left side is $g(1+\tfrac32\eta)$ and the right side is $g(1-\sqrt\pi\,g^{1/3})$. So $\eta=-\tfrac23\sqrt\pi\,g^{1/3}$ and
$$\varepsilon\simeq g^{2/3}-\tfrac23\sqrt\pi\,g . \tag{6}$$
The relative correction falls only as $\alpha^{1/3}$, which is slow.

## Proof of (b): the upper band

Above the threshold take $z=E+i0$ with $E>0$. Then $-z=Ee^{-i\pi}$, and the root with non-negative real part is $\sqrt{-z}=-i\sqrt E$. Replacing $\sqrt\varepsilon$ by this root in (3) gives
$$\Sigma(E)=-\frac{i\alpha}{\sqrt E}\int_0^\infty\frac{p^2e^{-p^2}}{p-i\sqrt E}\,dp\simeq-\frac{ig}{\sqrt E}. \tag{7}$$
The correction is again of relative order $\sqrt E$, because $|p/(p-i\sqrt E)|\le1$. To leading order the self-energy is purely imaginary: it damps the state and does not push it up to a real level. The spectral density of the $n=1$ state is
$$A(E)=-\frac1\pi\,\mathrm{Im}\,\frac1{E+ig/\sqrt E}=\frac1\pi\,\frac{g\sqrt E}{E^3+g^2}. \tag{8}$$
Setting the derivative of $\ln A$ to zero,
$$\frac1{2E}=\frac{3E^2}{E^3+g^2}\;\Rightarrow\;E^3+g^2=6E^3\;\Rightarrow\;E=5^{-1/3}g^{2/3}.$$
This is the peak stated in (b). Since (8) depends on $E$ through $E/g^{2/3}$ apart from a prefactor, the width of the band scales as $g^{2/3}$ as well. The area follows with $u=E^{3/2}$, $du=\tfrac32\sqrt E\,dE$:
$$\int_0^\infty A\,dE=\frac{2g}{3\pi}\int_0^\infty\frac{du}{u^2+g^2}=\frac13 .$$
The remaining weight, $2/3$, belongs to the discrete level. $\square$

## Remark 1: where the exponents come from

Near the threshold, the coupling strength per unit energy is $-\mathrm{Im}\,\Sigma/\pi\simeq g/(\pi\sqrt E)$. It carries the inverse-square-root density of states of one-dimensional motion. The strength within an energy $\varepsilon$ of the threshold is $2g\sqrt\varepsilon/\pi$. If a shift $\varepsilon$ is produced mainly by this part, then $\varepsilon^2\sim\alpha\sqrt\varepsilon$, hence $\varepsilon\sim\alpha^{2/3}$. Without motion along the field, the whole strength $\sqrt\pi\,\alpha/4$ sits at one energy, and $\varepsilon^2\sim\alpha$.

For general $\kappa>0$ and $\varepsilon\ll\kappa$, (4) gives $\varepsilon=(\alpha/2\sqrt\kappa)^{2/3}$. For $\varepsilon\gg\kappa$ it gives the two-dimensional law. The crossover lies at $\varepsilon\sim\kappa$.

The exponent also equals the weight of the $n=1$ state in the discrete level. Normalization with $d_{\mathbf q}=M_{\mathbf q}c/(z-\kappa q_z^2)$ gives
$$1=|c|^2\left[1+\sum_{\mathbf q}\frac{|M_{\mathbf q}|^2}{(\varepsilon+\kappa q_z^2)^2}\right]=|c|^2\,[1-\alpha K'(\varepsilon)] .$$
Differentiating $\varepsilon=\alpha K(\varepsilon)$ with respect to $\alpha$ gives $d\varepsilon/d\alpha=K/(1-\alpha K')$, and therefore
$$\frac{d\ln\varepsilon}{d\ln\alpha}=\frac1{1-\alpha K'(\varepsilon)}=|c|^2 . \tag{9}$$
An equal mixture of the two kinds of state gives $1/2$. The three-dimensional level keeps $2/3$ of the $n=1$ state.

## Remark 2: what the resonant model leaves out

Virtual transitions to other Landau levels shift both the $n=1$ level and the threshold. Their difference is a detuning $d$. For level 1 the energy denominators are $-(m+q_z^2)$ with $m\ge1$. For level 0, emission into level $m-1$ has the same denominators, with factor $W_{0,m-1}=s^{m-1}e^{-s}/(m-1)!$. The $q_z$ integral of Lemma 2, with $\varepsilon$ replaced by $m$, then gives
$$d=-\alpha\sum_{m\ge1}\int_0^\infty dp\,\frac{W_{1m}-W_{0,m-1}}{\sqrt m\,(\sqrt m+p)}$$
in three dimensions. In two dimensions the denominator is $m$. Numerical integration and summation over 400 levels gives $d=0.19\,\alpha$ and $0.27\,\alpha$, respectively.

In two dimensions the detuning alone gives $z(z-d)=\sqrt\pi\,\alpha/4$ and a splitting $\sqrt{\Delta_{2D}^2+d^2}$, a relative increase of only $0.02\,\alpha$. This is not the whole correction of relative order $\alpha$: the non-resonant shifts also depend on the energy, which takes weight from both resonant states and lowers the splitting by about $0.9\,\alpha$ in relative terms, partly restored by the processes described next. In three dimensions the equation becomes $z=d+\Sigma(z)$, and the relative change is of order $\alpha^{1/3}$, the same order as the correction in (6). Neither leading power changes. Also left out are processes in which the electron emits a second phonon and then absorbs the first. They couple the one-phonon states to each other, with a strength proportional to $\alpha$, through two-phonon states at least one phonon energy above the threshold. The term they add to $\Sigma$ has two factors of $\alpha$ and two resonant denominators. In two dimensions it is of order $\alpha^2/z^2\sim\alpha$. In three dimensions each resonant denominator, integrated over $q_z$, gives $1/\sqrt{|z|}$, so the term is of order $\alpha^2/|z|\sim\alpha^{4/3}$. As $\alpha\to0$ both are small beside the level shifts, of order $\alpha^{1/2}$ and $\alpha^{2/3}$. In two dimensions, however, the term is as large as $d$: it shifts the coupled one-phonon combination by $-0.29\,\alpha$. With all Landau levels and up to two phonons kept, the planar splitting falls by a relative $0.26\,\alpha$ in total, from 12.7 to about 12.45 meV for the example below. In three dimensions a rough estimate of the term at the discrete level is $-0.2$ meV for that example, a sizeable fraction of $d$.

A total momentum $K$ along the field raises the bare $n=1$ level by $K^2$ but leaves the threshold in place. The result in (b) therefore needs $K^2\ll\alpha^{2/3}$.

## Worked example

Take rough values of GaAs type: mass $0.067$ electron masses, phonon energy 36 meV, $\alpha=0.07$. Resonance requires $B=m\omega/e=20.8$ T, and $r_p=3.97$ nm.

In two dimensions $\sqrt\pi\,\alpha/4=0.0310$, whose root is $0.176$. The splitting is $2\times0.176\times36$ meV $=12.7$ meV.

In three dimensions $g=0.035$ and $g^{2/3}=0.107$. The leading formulas place the level 3.85 meV below the threshold and the peak 2.25 meV above it, 6.1 meV apart. Solving (4) numerically and maximizing the spectral density with the full integral in (7) gives 3.1 meV, 2.7 meV and 5.8 meV. The level is shallower and the peak higher than in the limit, so the errors partly cancel in the distance. The upper band has a full width at half maximum of 4.4 meV, comparable with the splitting itself.

The depth from (4) is $0.79$ of the leading value. The correction in (6) alone would give $1-1.18\times0.327=0.61$, so at this coupling the following terms matter too. The slow approach also shows in the local exponent of the depth, from (4) with $\kappa=1$:

| $\alpha$ | $d\ln\varepsilon/d\ln\alpha$ |
|---|---|
| $10^{-6}$ | 0.664 |
| $10^{-4}$ | 0.655 |
| $10^{-2}$ | 0.630 |
| $0.07$ | 0.612 |

By (9), the last entry is also the weight of the $n=1$ state in the level. With $\alpha=0.07$ held fixed, freeing the motion along the field changes depth and exponent together:

| $\kappa$ | depth ($\hbar\omega$) | exponent |
|---|---|---|
| 0 | 0.176 | 0.500 |
| 0.001 | 0.169 | 0.510 |
| 0.1 | 0.127 | 0.564 |
| 1 | 0.085 | 0.612 |

## The model beside a real layer

A real layer has finite width. For a 10 nm well with hard walls, the integrand $p^2e^{-p^2}$ in (a) is multiplied by the average of $e^{-p|z_1-z_2|}$ over two positions drawn from the ground-state density. Numerical integration lowers the splitting from 12.7 to 10.0 meV, or by 21%. For hard walls the next subband lies 168 meV higher. Finite barriers let the electron spread out: with barriers of 250 meV and the same mass throughout, the spacing falls to about 93 meV and the splitting to 9.4 meV. In both cases motion along the field is frozen on the scale of the splitting. Bulk phonons are assumed throughout; confined and interface modes are not sized. A two-band dispersion $E(1+E/E_g)=E_{\text{parabolic}}$ with a rough gap $E_g=1.5$ eV lowers the bulk cyclotron energy by 1.6 meV, and by more in the well, where the subband energy adds to $E_{\text{parabolic}}$. Resonance therefore needs a higher field, about 22 T in the bulk and 23 T in the hard-wall well. The detunings of Remark 2 are 0.7 meV (2D) and 0.5 meV (3D), and by themselves they change either splitting by less than 0.1 meV; the other non-resonant terms of Remark 2 matter more and lower the planar splitting by about 0.2 meV. In three dimensions the detuning would move the level and the peak upward by about 0.3 meV each, so the separate positions in the worked example hold for the resonant model only. For a chosen mobility of $10^5$ cm²/Vs, $\hbar/\tau=0.17$ meV. Landau quantization concentrates the final states into a width $\Gamma$, so $\Gamma\sim(\hbar/\tau)(\hbar\omega/\Gamma)$, or about 2.5 meV in the layer. This is below the layer's splitting. The estimate takes the transport time as the lifetime of a level, which suits short-range scatterers. With smooth disorder the lifetime can be several times shorter, and the width may then approach the splitting. At 4.2 K the thermal energy is 0.36 meV, small beside both splittings; at 300 K the phonon occupation is 0.33 and the zero-temperature model fails. The one-electron picture also requires a layer density far below one filled Landau level, $5.0\times10^{11}$ cm$^{-2}$ per spin. Closer to that value, occupied final states and screening alter the coupling.
